# Screening the nuclear spin-orbit term: Boettger's factor in xenon and radon

**Setting.** Hartree atomic units are used, with $c=137.036$. A closed-shell atom with a point nucleus of charge $Z$ is treated in a mean field. Every electron moves in the same spherical, local potential

$$V(r)=-\frac{Z}{r}+v_{ee}(r),\qquad v_{ee}=v_H+v_x ,$$

where $v_H$ is the Hartree potential of all electrons and $v_x=-(3\rho/\pi)^{1/3}$ is the exchange potential of the local density approximation, $\rho$ being the electron density. Correlation and the Breit interaction are left out. A prime means $d/dr$.

The four-component orbital has radial functions $G/r$ (large) and $F/r$ (small), with

$$VG+c\left(-F'+\frac{\kappa}{r}F\right)=EG,\qquad c\left(G'+\frac{\kappa}{r}G\right)=(2c^2+E-V)F .$$

The rest energy has been subtracted from $E$. For $j=l+\tfrac12$ one has $\kappa=-l-1$; for $j=l-\tfrac12$ one has $\kappa=l$. The splitting is $\Delta=E_{j=l+1/2}-E_{j=l-1/2}$, for $l\ge1$.

## Part (a)

*Eliminate the small component and find $\Delta$ to leading order in $1/c^2$.*

**Answer.** Define $B=c^2/(2c^2+E-V)$. The second equation gives $cF=B(G'+\kappa G/r)$. Inserted in the first, it yields

$$VG+\left(-\frac{d}{dr}+\frac{\kappa}{r}\right)\left[B\left(G'+\frac{\kappa}{r}G\right)\right]=EG .$$

The product rule turns the second term into

$$-(BG')'-\frac{\kappa B'}{r}G-\frac{\kappa B}{r}G'+\frac{\kappa B}{r^2}G+\frac{\kappa B}{r}G'+\frac{\kappa^2B}{r^2}G .$$

The two terms with $\kappa BG'/r$ cancel, leaving

$$-(BG')'+\frac{\kappa(\kappa+1)}{r^2}BG-\frac{\kappa B'}{r}G .$$

Both values of $\kappa$ give $\kappa(\kappa+1)=l(l+1)$, so the explicit dependence on $j$ sits in the last term. Expanding,

$$B=\frac12-\frac{E-V}{4c^2}+\dots,\qquad B'=\frac{V'}{4c^2}+\dots$$

The energy $E$ inside $B$ also differs between the partners, but by an amount of order $1/c^2$, which affects the equation at order $1/c^4$.

Let $G_0$ be the normalized nonrelativistic radial function and $\langle f\rangle=\int_0^\infty G_0^2f\,dr$. Projecting the equation on $G_0$ gives the leading energy shift as the expectation value of the $1/c^2$ terms. The terms common to both partners cancel in the difference, and $-\kappa$ equals $l+1$ and $-l$ respectively. Hence

$$\Delta=\frac{(l+1)-(-l)}{4c^2}\left\langle\frac{V'}{r}\right\rangle=\frac{2l+1}{4c^2}\left\langle\frac{V'}{r}\right\rangle .$$

This is the effect of the operator

$$H_{so}=\frac{1}{2c^2}\frac{V'}{r}\,\mathbf l\cdot\mathbf s ,$$

because $2\,\mathbf l\cdot\mathbf s$ has the values $l$ and $-(l+1)$, which differ by $2l+1$.

The expansion of $B$ fails for $r\lesssim Z/2c^2$. Near the nucleus $G_0^2/r^3\propto r^{2l-1}$, so for $l\ge1$ that region contributes little when $Z/c\ll1$. For radon $Z/c$ is about 0.63, and the formula then clearly underestimates the splittings of the $p$ shells.

## Part (b)

*Write $\Delta$ in terms of the number $N(r)$ of electrons within radius $r$. Define an effective screening charge $Q_{\rm eff}$ by comparing $\Delta$ with the splitting $\Delta_{\rm nuc}$ that the nuclear attraction alone would give with the same orbital.*

**Answer.** With $N'(r)$ electrons per unit radius,

$$v_H=\frac{N(r)}{r}+\int_r^\infty\frac{N'(t)}{t}\,dt,\qquad v_H'=\frac{N'}{r}-\frac{N}{r^2}-\frac{N'}{r}=-\frac{N}{r^2},$$

which is Gauss's law. Therefore $r^2V'=Z-N+r^2v_x'$. The nuclear part alone has $r^2V'=Z$, so

$$\Delta_{\rm nuc}=\frac{2l+1}{4c^2}Z\left\langle r^{-3}\right\rangle,\qquad \frac{\Delta}{\Delta_{\rm nuc}}=1-\frac{Q_{\rm eff}}{Z},\qquad Q_{\rm eff}=\frac{\langle (N-r^2v_x')\,r^{-3}\rangle}{\langle r^{-3}\rangle}.$$

The screening charge is the electron number inside $r$, averaged with a weight that favours small $r$, and corrected for exchange. Where the density falls outwards, $v_x'>0$ and exchange lowers $Q_{\rm eff}$. For the $2p$ shell of xenon the Hartree part is 2.18 and the full value is 1.86.

## Part (c)

*A two-component calculation decouples the Dirac operator of the bare nucleus and then adds $v_{ee}$ without transforming it. Show which spin-orbit term is lost at order $1/c^2$.*

**Answer.** To the order needed, the decoupling represents a two-component orbital $\phi$ by the four-component orbital with parts

$$\phi_L=\left(1-\frac{p^2}{8c^2}\right)\phi,\qquad \phi_S=\frac{\boldsymbol\sigma\cdot\mathbf p}{2c}\,\phi .$$

Its norm is right to order $1/c^2$: the large part loses $\langle p^2\rangle/4c^2$ and the small part supplies it. The transformed potential is therefore

$$v_{ee}-\frac{p^2v_{ee}+v_{ee}p^2}{8c^2}+\frac{(\boldsymbol\sigma\cdot\mathbf p)\,v_{ee}\,(\boldsymbol\sigma\cdot\mathbf p)}{4c^2}.$$

With $\sigma_i\sigma_j=\delta_{ij}+i\epsilon_{ijk}\sigma_k$ and $p_iv_{ee}=v_{ee}p_i-i(\partial_iv_{ee})$, the last numerator is

$$\mathbf p\cdot v_{ee}\mathbf p+\boldsymbol\sigma\cdot(\nabla v_{ee}\times\mathbf p)=\mathbf p\cdot v_{ee}\mathbf p+\frac{2v_{ee}'}{r}\,\mathbf l\cdot\mathbf s .$$

The term $v_{ee}p_ip_j$ dropped out of the spin part because it is symmetric in $i$ and $j$. The step to the right-hand side uses $\nabla v_{ee}=v_{ee}'\,\mathbf r/r$, $\mathbf r\times\mathbf p=\mathbf l$ and $\boldsymbol\sigma=2\mathbf s$.

An untransformed $v_{ee}$ thus lacks $(1/2c^2)(v_{ee}'/r)\,\mathbf l\cdot\mathbf s$, which is the whole electronic part of $H_{so}$ at this order. The block of $v_{ee}$ that couples to negative-energy states is of order $1/c$. Across a gap of $2c^2$ it acts at order $1/c^4$.

The calculation then gives $\Delta_{\rm nuc}$, which is too large if $Q_{\rm eff}>0$. The numerical check tests this for xenon with $c$ made ten times larger, so that the leading order dominates. The self-consistent ratio of full to nuclear-only splitting is 0.9585 for $5p$ and 0.8295 for $3d$, while $1-Q_{\rm eff}/Z$ is 0.9585 and 0.8296.

## Part (d)

*Boettger's model replaces $Q_{\rm eff}$ by the number $Q(l)$ of electrons in all full hydrogenic shells that lie below the first shell containing angular momentum $l$. Find $Q(l)$ in closed form and evaluate it for $l=0,1,2,3$. What supports the model?*

**Answer.** Shell $n$ contains the angular momenta $k=0,\dots,n-1$, each with $2(2k+1)$ electrons:

$$\sum_{k=0}^{n-1}2(2k+1)=2n(n-1)+2n=2n^2 .$$

The first shell containing $l$ is $n=l+1$, so the shells $n=1,\dots,l$ are counted. To sum $2n^2$, note that

$$n(n+1)(2n+1)-(n-1)n(2n-1)=n\left[(2n^2+3n+1)-(2n^2-3n+1)\right]=6n^2 .$$

One third of the left side is $2n^2$, and the sum over $n$ telescopes:

$$Q(l)=\sum_{n=1}^{l}2n^2=\frac{l(l+1)(2l+1)}{3},\qquad Q=0,\;2,\;10,\;28 .$$

The algebra is strict, but the counting rule is an assumption. It makes $Q$ independent of the orbital's own principal quantum number. This is plausible because, close to the nucleus where $|V|\gg|E|$, the energy can be dropped from the radial equation, and regular solutions of equal $l$ start with the same shape. The weight $r^{-3}$ favours this region but reaches beyond it. For the deeply bound lowest shells $|E|$ is not small against $|V|$ in the outer part of the weighted range, and the shapes differ there, more for $d$ than for $p$. The independence of the principal quantum number is therefore only approximate.

The rule also treats the inner shells as lying wholly inside and all other electrons as lying wholly outside. Real shells overlap, so the rule must be judged by numbers. From nonrelativistic orbitals, $Q_{\rm eff}$ is:

| $l$ | $Q(l)$ | Xe | Rn |
|---|---|---|---|
| $p$ | 2 | 1.86 to 2.24 | 1.93 to 2.44 |
| $d$ | 10 | 9.20 to 9.71 | 9.41 to 10.72 |
| $f$ | 28 | – | 26.20 |

In both atoms $Q_{\rm eff}$ rises slowly with the principal quantum number, a trend that the model ignores.

## Part (e)

*In a molecule, let $W_k$ ($k=x,y,z$) be the real antisymmetric matrices of the nuclear spin-orbit term in a basis of atomic functions. Let $D$ be diagonal with entries $\sqrt{Q(l)/Z}$, taken from each function's angular momentum and nucleus. Replace $W_k$ by $W_k-DW_kD$. Find the factor on each element, check its symmetry properties, and evaluate it for $p$ functions in BF$_3$. Where does it fail?*

**Answer.** Since $D$ is diagonal, the element between functions 1 and 2 becomes

$$(W_k)_{12}\left[1-\sqrt{\frac{Q(l_1)Q(l_2)}{Z_1Z_2}}\,\right].$$

On one centre with $l_1=l_2=l$ the factor is $1-Q(l)/Z$, as parts (b) and (d) require. Antisymmetry survives because $(DW_kD)^T=DW_k^TD=-DW_kD$. The spin-orbit matrix $i\sum_k\sigma_kW_k$ therefore stays Hermitian.

A rotation of the molecule mixes functions of the same centre and the same $l$ through a matrix $T$, and mixes the three components through a rotation matrix $O$:

$$W_k\to\sum_{k'}O_{kk'}\,TW_{k'}T^T .$$

Within each mixed set $D$ is a constant, so $DT=TD$. Then $DW_kD$ transforms in the same way as $W_k$, and energies do not depend on orientation. The numerical check confirms this for BF$_3$, and finds that a scaling that depends on the magnetic quantum number breaks the invariance.

These properties do not fix the geometric mean. The arithmetic mean of $Q(l_1)/Z_1$ and $Q(l_2)/Z_2$ would satisfy them too. Nor can an atom decide between them, because $\mathbf l\cdot\mathbf s$ times a radial function does not connect different $l$.

For $p$ functions in BF$_3$:

$$\text{B–B: }1-\tfrac25=0.600,\qquad \text{F–F: }1-\tfrac29=0.778,\qquad \text{B–F: }1-\frac{2}{\sqrt{45}}=0.702 .$$

If one of the functions has $l=0$, the factor is 1.

The model assumes that the counted inner shells are occupied. A $d$ function on boron gets $1-10/5=-1$, which reverses the sign of the spin-orbit term although the atom does not have ten electrons. On one centre the scheme needs $Q(l)<Z$, and this condition is not sufficient for accuracy. In light atoms an error in $Q$ weighs more against $Z$. In the same mean-field model $Q_{\rm eff}$ is about 1.6 for Ne $2p$ and 9.05 for Zn $3d$, and the scaled splittings come out about 5 and 4 per cent too small. The small errors found below for xenon and radon should not be carried over to boron or fluorine. At fixed $l$ the factor tends to 1 as $Z$ grows, since the counted charge stays fixed.

## Part (f)

*For an atom, let $h_+$ and $h_-$ be the decoupled bare-nucleus matrices for $j=l+\tfrac12$ and $j=l-\tfrac12$ in a common radial basis. Show how to scale the spin-orbit part alone.*

**Answer.** The values of $2\,\mathbf l\cdot\mathbf s$ suggest the separation

$$h_+=h_{sf}+l\,h_{so},\qquad h_-=h_{sf}-(l+1)h_{so}.$$

Subtracting the equations gives $h_{so}$. Adding $(l+1)$ times the first to $l$ times the second cancels $h_{so}$ and gives $h_{sf}$:

$$h_{so}=\frac{h_+-h_-}{2l+1},\qquad h_{sf}=\frac{(l+1)h_++l\,h_-}{2l+1}.$$

With $\lambda=1-Q(l)/Z$, the screened matrices are $h_{sf}+\lambda l\,h_{so}$ and $h_{sf}-\lambda(l+1)h_{so}$. The separation does not rely on an expansion in $1/c$. However, $h_{sf}$ is the degeneracy-weighted average over $j$. It keeps terms of second and higher order in the spin-orbit coupling, and it differs from the operator obtained by dropping that coupling before the decoupling. For the same reason, scaling $h_{so}$ after the decoupling agrees with scaling the nuclear spin-orbit matrices before it only at leading order in $1/c^2$.

## Part (g)

*Self-consistent calculations for free xenon ($Z=54$) and radon ($Z=86$) give the following splittings in hartree. Apply the factor by hand and compare with the four-component values. Then explain why a self-consistent calculation with scaled matrices need not give the same result.*

| Shell | Nuclear-only | Four-component |
|---|---|---|
| Xe $5p$ | 0.04773 | 0.04579 |
| Xe $3d$ | 0.57887 | 0.47839 |
| Rn $6p$ | 0.13420 | 0.13062 |
| Rn $5d$ | 0.18727 | 0.16287 |
| Rn $4f$ | 0.37844 | 0.25875 |

**Answer.** The hand estimates, in hartree, are

$$\begin{aligned}
\text{Xe }5p:&\quad (1-2/54)\times0.04773=0.0460,\\
\text{Xe }3d:&\quad (1-10/54)\times0.57887=0.4717,\\
\text{Rn }6p:&\quad (1-2/86)\times0.13420=0.1311,\\
\text{Rn }5d:&\quad (1-10/86)\times0.18727=0.1655,\\
\text{Rn }4f:&\quad (1-28/86)\times0.37844=0.2552 .
\end{aligned}$$

Errors relative to the four-component splitting, in per cent, are given below. The last column comes from the self-consistent calculation with the matrices of part (f).

| Shell | Nuclear-only | By hand | Self-consistent |
|---|---|---|---|
| Xe $5p$ | +4.2 | +0.4 | +0.1 |
| Xe $3d$ | +21.0 | −1.4 | −1.5 |
| Rn $6p$ | +2.7 | +0.4 | −0.2 |
| Rn $5d$ | +15.0 | +1.6 | +1.4 |
| Rn $4f$ | +46.3 | −1.4 | −1.5 |

The nuclear-only error is governed by $Q_{\rm eff}/Z$. It therefore grows from $p$ to $f$ and is smaller in radon than in xenon for the same $l$. Over all occupied shells with $l\ge1$, the self-consistent factor lowers the mean absolute error from 9.8 to 0.5 per cent in xenon and from 11.1 to 0.7 per cent in radon.

At leading order, the hand estimate divided by the four-component value should be $(1-Q/Z)/(1-Q_{\rm eff}/Z)$. For Xe $5p$, with $Q_{\rm eff}=2.24$, this is $0.9630/0.9585$, an error of $+0.5$ per cent against the $+0.4$ found. For Rn $4f$, with $Q_{\rm eff}=26.20$, it is $0.6744/0.6953$, an error of $-3.0$ per cent against the $-1.4$ found. Part of the agreement for this shell thus comes from effects beyond leading order, which these data do not separate.

The hand estimate assumes that the splitting is proportional to $\lambda$. Second-order perturbation theory in $h_{so}$ gives the sign of the departure; its size, especially for $p$ shells, also depends on higher orders. Keep $v_{ee}$ fixed and take the lowest state of a given $l$. Let $a$ be the expectation value of $h_{so}$, and let

$$b=\sum_{m\neq0}\frac{|\langle m|h_{so}|0\rangle|^2}{E_m-E_0}>0 .$$

The two levels shift by $\lambda la-\lambda^2l^2b$ and $-\lambda(l+1)a-\lambda^2(l+1)^2b$. Since $(l+1)^2-l^2=2l+1$,

$$\Delta(\lambda)=(2l+1)(\lambda a+\lambda^2b),\qquad \Delta(\lambda)-\lambda\Delta(1)=-(2l+1)\lambda(1-\lambda)b<0\quad(0<\lambda<1).$$

The scaled calculation should therefore fall below the hand estimate for the lowest shell of each $l$, and it does for $2p$ and $3d$ in both atoms and for $4f$ in radon. For higher shells the sign of $b$ is not fixed by this argument, though the computed difference has the same sign there as well. A self-consistent calculation also lets $v_{ee}$ relax, which the argument leaves out.

For the valence shells, the four-component splittings are 1.246 eV (Xe $5p$) and about 3.554 eV (Rn $6p$). A more complete basis raises the radon value by about 0.3 meV and moves the radon entries of the table by one unit in the last digit. The nuclear-only values lie 53 and about 97 meV higher. With the self-consistent factor applied as in part (f), the deviations are about $+1.5$ and $-6$ meV. These residuals depend on where the factor is applied: scaling the nuclear spin-orbit matrix before the decoupling gives about $+3$ and $+1$ meV.

These deviations measure agreement with a four-component calculation that uses the same functional, not with experiment. The reference omits correlation, finite nuclear size and the Breit interaction, and with the last of these the coupling of one electron's spin to another electron's orbital motion.

## Numbers as computed

```
speed of light c = 137.035999 a.u.; 1 hartree = 27.211386 eV
Q(l) for l = 0..4 (electrons): [0, 2, 10, 28, 60]
largest relative error of hydrogenic splittings: 1.2e-04
nonrelativistic Xe: -V/T = 2.0000001
Xe with c ten times larger: full/nuclear-only splitting, 1 - Q_eff/Z
  2p: 0.9656  0.9656
  3p: 0.9622  0.9621
  4p: 0.9606  0.9606
  5p: 0.9585  0.9585
  3d: 0.8295  0.8296
  4d: 0.8202  0.8203
Xe, Z = 54: factors 1 - Q/Z: p 0.9630, d 0.8148
 splittings in hartree: 4c | nuclear-only | screened | factor*nuclear-only || errors in % of the last three || Q_Hartree, Q_eff (electrons)
  2p: 11.91311 | 12.32099 | 11.84009 | 11.86466 || +3.42 -0.61 -0.41 || 2.18, 1.86
  3p: 2.26125 | 2.34641 | 2.25489 | 2.25951 || +3.77 -0.28 -0.08 || 2.37, 2.04
  4p: 0.45486 | 0.47279 | 0.45432 | 0.45527 || +3.94 -0.12 +0.09 || 2.44, 2.13
  5p: 0.04579 | 0.04773 | 0.04584 | 0.04596 || +4.23 +0.12 +0.37 || 2.56, 2.24
  3d: 0.47839 | 0.57887 | 0.47118 | 0.47168 || +21.01 -1.51 -1.40 || 9.86, 9.20
  4d: 0.07321 | 0.08961 | 0.07293 | 0.07302 || +22.41 -0.38 -0.26 || 10.33, 9.71
  mean |error| p: nuclear-only 3.84 %, screened 0.28 %
  mean |error| d: nuclear-only 21.71 %, screened 0.94 %
  mean |error| all shells: nuclear-only 9.80 %, screened 0.50 %
  valence 5p splitting in eV: 4c 1.2460, nuclear-only 1.2987, screened 1.2475
Rn, Z = 86: factors 1 - Q/Z: p 0.9767, d 0.8837, f 0.6744
 splittings in hartree: 4c | nuclear-only | screened | factor*nuclear-only || errors in % of the last three || Q_Hartree, Q_eff (electrons)
  2p: 101.00466 | 103.09087 | 100.26113 | 100.69341 || +2.07 -0.74 -0.31 || 2.25, 1.93
  3p: 22.84013 | 23.34898 | 22.71347 | 22.80598 || +2.23 -0.55 -0.15 || 2.43, 2.12
  4p: 5.75008 | 5.88579 | 5.72522 | 5.74891 || +2.36 -0.43 -0.02 || 2.56, 2.25
  5p: 1.21042 | 1.24067 | 1.20666 | 1.21182 || +2.50 -0.31 +0.12 || 2.65, 2.34
  6p: 0.13062 | 0.13420 | 0.13039 | 0.13108 || +2.74 -0.18 +0.35 || 2.75, 2.44
  3d: 4.78399 | 5.40526 | 4.76845 | 4.77674 || +12.99 -0.32 -0.15 || 10.04, 9.41
  4d: 1.07096 | 1.22023 | 1.07634 | 1.07834 || +13.94 +0.50 +0.69 || 10.72, 10.11
  5d: 0.16287 | 0.18727 | 0.16516 | 0.16549 || +14.98 +1.40 +1.61 || 11.33, 10.72
  4f: 0.25875 | 0.37844 | 0.25490 | 0.25523 || +46.26 -1.49 -1.36 || 27.18, 26.20
  mean |error| p: nuclear-only 2.38 %, screened 0.44 %
  mean |error| d: nuclear-only 13.97 %, screened 0.74 %
  mean |error| f: nuclear-only 46.26 %, screened 1.49 %
  mean |error| all shells: nuclear-only 11.12 %, screened 0.66 %
  valence 6p splitting in eV: 4c 3.5543, nuclear-only 3.6517, screened 3.5480
BF3 (B-F 2.5 bohr) p-p factors: B-B 0.6000, F-F 0.7778, B-F 0.7019
d function on boron: factor -1.0000
BF3 spectrum change on rotation (a.u.): Q(l) 1.8e-13, m-dependent control 1.4e-01
```
